# Transverse-field splitting of a strain-isolated ±3/2 acceptor doublet: a program that tests the result

```python
"""
Result under test: a J = 3/2 acceptor level is split by axial strain into a
doublet m = +-3/2 at energy 0 and a doublet m = +-1/2 at energy D. A transverse
field with isotropic Zeeman term b*Jx splits the +-3/2 doublet by
    Delta = 3 b^3 / (2 D^2)   for b << |D|.
Symbols: b = g1*muB*B (energy), D = strain gap, c = g2*muB*B (cubic Zeeman
energy), e = in-plane anisotropy energy, Q = field-quadratic energy,
phi = azimuth of the field measured from the [100] axis.
Energies in the tests are in units of D; the example uses meV and micro-eV.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const

# Spin matrices from the ladder operator, basis order 3/2, 1/2, -1/2, -3/2
m_values = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.zeros((4, 4), complex)
for k in range(3):
    m = m_values[k + 1]
    J_plus[k, k + 1] = np.sqrt(3.75 - m * (m + 1))
Jx = (J_plus + J_plus.conj().T) / 2
Jy = (J_plus - J_plus.conj().T) / 2j
Jz = np.diag(m_values).astype(complex)
assert np.allclose(Jx @ Jy - Jy @ Jx, 1j * Jz)
identity = np.eye(4)
cube_x, cube_y = Jx @ Jx @ Jx, Jy @ Jy @ Jy
upper_projector = np.diag([0.0, 1.0, 1.0, 0.0])


def lower_splitting(hamiltonian):
    levels = np.linalg.eigvalsh(hamiltonian)
    return levels[1] - levels[0]


def closed_splitting(b, D):
    return b - 0.5 * (np.sqrt(D**2 + 2*D*b + 4*b**2)
                      - np.sqrt(D**2 - 2*D*b + 4*b**2))


# Closed form against diagonalization, from weak to strong field
for x in (0.03, 0.1, 0.5, 1.0, 5.0):
    numeric = lower_splitting(upper_projector + x * Jx)
    assert abs(numeric - closed_splitting(x, 1.0)) < 1e-12
strong = lower_splitting(upper_projector + 1000.0 * Jx) / 1000.0
assert abs(strong - 1) < 2e-3

# Leading coefficient and first correction from high-precision eigenvalues
mp.mp.dps = 50
x_mp = mp.mpf("0.001")
side = mp.sqrt(3) / 2 * x_mp
H_mp = mp.matrix([[0, side, 0, 0], [side, 1, x_mp, 0],
                  [0, x_mp, 1, side], [0, 0, side, 0]])
levels_mp = sorted(mp.eigsy(H_mp, eigvals_only=True))
leading_coefficient = (levels_mp[1] - levels_mp[0]) / x_mp**3
next_coefficient = (leading_coefficient - mp.mpf(3) / 2) / x_mp**2
assert abs(leading_coefficient - 1.5) < 1e-5
assert abs(next_coefficient + 1.875) < 1e-4

# The same two coefficients from the symbolic expansion of the closed form
xs = sp.symbols("x")
closed_symbolic = xs - (sp.sqrt(1 + 2*xs + 4*xs**2)
                        - sp.sqrt(1 - 2*xs + 4*xs**2)) / 2
expansion = sp.expand(sp.series(closed_symbolic, xs, 0, 6).removeO())
wanted = sp.Rational(3, 2) * xs**3 - sp.Rational(15, 8) * xs**5
assert sp.simplify(expansion - wanted) == 0

# Centre shift, linear splitting of the other doublet, reversed strain gap
x = 0.01
levels = np.linalg.eigvalsh(upper_projector + x * Jx)
assert abs((levels[0] + levels[1]) / 2 / x**2 + 0.75) < 1e-3
assert abs((levels[3] - levels[2]) / (2 * x) - 1) < 1e-3
reversed_levels = np.linalg.eigvalsh(-upper_projector + x * Jx)
reversed_coefficient = (reversed_levels[3] - reversed_levels[2]) / x**3
assert abs(reversed_coefficient - 1.5) < 1e-3

# The link between +1/2 and -1/2 is necessary for any splitting
Jx_cut = Jx.copy()
Jx_cut[1, 2] = Jx_cut[2, 1] = 0
cut_splitting = lower_splitting(upper_projector + 0.1 * Jx_cut)
assert cut_splitting < 1e-13

# Effective coupling, with its phase, from exact projected eigenvectors
x = 0.02
for phi in (0.0, 0.3, np.pi / 4, 1.1):
    transverse = np.cos(phi) * Jx + np.sin(phi) * Jy
    energy, vectors = np.linalg.eigh(upper_projector + x * transverse)
    left, _, right = np.linalg.svd(vectors[[0, 3], :2])
    rotation = left @ right
    effective = rotation @ np.diag(energy[:2]) @ rotation.conj().T
    predicted = 0.75 * x**3 * np.exp(-3j * phi)
    assert abs(effective[0, 1] - predicted) < 5 * x**2 * abs(predicted)

# Competing terms; corrections are of relative order x^2 = 1e-4
x = 0.01
for phi in (0.0, 0.3, np.pi / 4):
    for c in (0.4 * x**3, -0.4 * x**3):
        H = (upper_projector + x * (np.cos(phi) * Jx + np.sin(phi) * Jy)
             + c * (np.cos(phi) * cube_x + np.sin(phi) * cube_y))
        predicted = 1.5 * abs(x**3 + c * np.exp(4j * phi))
        assert abs(lower_splitting(H) / predicted - 1) < 2e-3
for sign in (1, -1):
    e = sign * 0.1 * x**2
    H = upper_projector + x * Jx + e * (Jx @ Jx - Jy @ Jy)
    predicted = abs(1.5 * x**3 - 6 * e * x)
    assert abs(lower_splitting(H) / predicted - 1) < 2e-3
    Q = sign * 0.2 * x**2
    H = upper_projector + x * Jx + Q * Jx @ Jx
    predicted = abs(1.5 * x**3 - 3 * Q * x)
    assert abs(lower_splitting(H) / predicted - 1) < 2e-3
tilt = 0.5 * x**2
H = upper_projector + x * (np.cos(tilt) * Jx + np.sin(tilt) * Jz)
predicted = np.hypot(3 * x * tilt, 1.5 * x**3)
assert abs(lower_splitting(H) / predicted - 1) < 2e-3

# Example: boron-like acceptor in silicon, rough typical inputs
strain_plane = -2.0e-4
deformation_eV = -1.4
elastic_ratio = 0.39
g1, g2 = 1.1, 0.03
field_T, temperature_K = 2.0, 0.1
radius_nm, mass_ratio = 1.5, 0.25
next_level_meV = 20.0

muB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
kB = const.physical_constants["Boltzmann constant in eV/K"][0] * 1e3
GHz_per_meV = const.e * 1e-3 / const.h / 1e9
strain_z = -2 * elastic_ratio * strain_plane
H_strain = 1e3 * deformation_eV * (
    strain_plane * (Jx @ Jx + Jy @ Jy - 2.5 * identity)
    + strain_z * (Jz @ Jz - 1.25 * identity))
assert np.allclose(H_strain, np.diag(np.diag(H_strain)))
D = (H_strain[1, 1] - H_strain[0, 0]).real
assert D > 0
D_formula = 2e3 * abs(deformation_eV) * (1 + 2*elastic_ratio) * abs(strain_plane)
assert abs(D / D_formula - 1) < 1e-12

b = g1 * muB * field_T
c = g2 * muB * field_T
leading = 1.5 * b**3 / D**2
exact = lower_splitting(H_strain + b * Jx)
assert abs(exact / leading - (1 - 1.25 * (b / D)**2)) < 3 * (b / D)**4

cubic_alone = 1.5 * c
full = {}
for name, phi in (("[100]", 0.0), ("[110]", np.pi / 4)):
    for sign in (1, -1):
        H = (H_strain + b * (np.cos(phi) * Jx + np.sin(phi) * Jy)
             + sign * c * (np.cos(phi) * cube_x + np.sin(phi) * cube_y))
        full[name, sign] = lower_splitting(H)
equal_field = D * np.sqrt(g2 / g1**3) / muB
e_equal = b**2 / (4 * D)
strain_equal = 2 * e_equal / (1e3 * abs(deformation_eV))
tilt_equal = np.degrees(b**2 / (2 * D**2))
# Full diamagnetic energy of a 1s-like orbital, used as the size of Q
Q = (const.e * field_T * radius_nm * 1e-9)**2 / (
    4 * mass_ratio * const.m_e) / const.e * 1e3
diamagnetic_part = 3 * Q * b / D
thermal = kB * temperature_K
polarization = np.tanh(exact / (2 * thermal))
level_weights = np.linalg.eigvalsh(H_strain + b * Jx)
weights_4K = np.exp(-(level_weights - level_weights[0]) / (kB * 4.0))
upper_4K = weights_4K[2:].sum() / weights_4K.sum()

print(f"Leading coefficient, Delta D^2/b^3: {float(leading_coefficient):.6f}")
print(f"Next coefficient, of b^5/D^4: {float(next_coefficient):.5f}")
print(f"Splitting/D with middle link cut, b/D=0.1: {cut_splitting:.1e}")
print(f"In-plane strain (input): {100*strain_plane:.3f} %")
print(f"Strain along z: {100*strain_z:.4f} %")
print(f"Acceptor deformation potential (rough): {deformation_eV:.1f} eV")
print(f"Elastic ratio C12/C11 (rough): {elastic_ratio:.2f}")
print(f"Isotropic g1, cubic |g2| (rough): {g1:.2f}, {g2:.2f}")
print(f"Field: {field_T:.1f} T; temperature: {temperature_K:.1f} K")
print(f"Bohr magneton: {muB:.6f} meV/T")
print(f"Strain gap D: {D:.4f} meV")
print(f"Zeeman energy b: {b:.5f} meV; b/D: {b/D:.4f}")
print(f"Second-order centre shift: {-750*b**2/D:.2f} micro-eV")
print(f"Leading splitting: {1e3*leading:.4f} micro-eV")
print(f"Leading splitting: {leading*GHz_per_meV:.4f} GHz")
print(f"Exact isotropic splitting: {1e3*exact:.4f} micro-eV")
print(f"Exact isotropic splitting: {exact*GHz_per_meV:.4f} GHz")
print(f"Leading law excess over exact: {100*(leading/exact-1):.2f} %")
print(f"Linear splitting 2b, +-1/2 doublet: {2e3*b:.1f} micro-eV")
for B in (0.5, 1.0, 2.0, 4.0):
    bb = g1 * muB * B
    lead_B = 1.5e3 * bb**3 / D**2
    exact_B = 1e3 * lower_splitting(H_strain + bb * Jx)
    print(f"B={B:.1f} T: leading {lead_B:.4f}, exact {exact_B:.4f} micro-eV")
print(f"Cubic Zeeman splitting alone: {1e3*cubic_alone:.3f} micro-eV")
for (name, sign), value in full.items():
    print(f"With cubic term, B || {name}, g2={sign*g2:+.2f}: "
          f"{1e3*value:.3f} micro-eV")
print(f"Field where isotropic and cubic parts are equal, leading order: {equal_field:.2f} T")
print(f"Anisotropy e whose part equals the isotropic part: {1e3*e_equal:.3f} micro-eV")
print(f"Matching strain difference exx-eyy: {strain_equal:.2e}")
print(f"Tilt whose part equals the isotropic transverse part: {tilt_equal:.3f} degrees")
print(f"Orbital radius, mass ratio (rough): {radius_nm:.1f} nm, {mass_ratio:.2f}")
print(f"Diamagnetic energy as size of Q: {1e3*Q:.3f} micro-eV")
print(f"Its part in the splitting: {1e3*diamagnetic_part:.3f} micro-eV")
print(f"Next acceptor level (rough): {next_level_meV:.0f} meV")
print(f"D / next-level energy: {D/next_level_meV:.3f}")
print(f"Thermal energy at 0.1 K: {1e3*thermal:.3f} micro-eV")
print(f"Doublet polarization at 0.1 K, isotropic term only: {polarization:.3f}")
print(f"Upper-doublet population at 4 K: {upper_4K:.3f}")
print("verified")
```

Running it gives:

```
Leading coefficient, Delta D^2/b^3: 1.499998
Next coefficient, of b^5/D^4: -1.87500
Splitting/D with middle link cut, b/D=0.1: 0.0e+00
In-plane strain (input): -0.020 %
Strain along z: 0.0156 %
Acceptor deformation potential (rough): -1.4 eV
Elastic ratio C12/C11 (rough): 0.39
Isotropic g1, cubic |g2| (rough): 1.10, 0.03
Field: 2.0 T; temperature: 0.1 K
Bohr magneton: 0.057884 meV/T
Strain gap D: 0.9968 meV
Zeeman energy b: 0.12734 meV; b/D: 0.1278
Second-order centre shift: -12.20 micro-eV
Leading splitting: 3.1176 micro-eV
Leading splitting: 0.7538 GHz
Exact isotropic splitting: 3.0534 micro-eV
Exact isotropic splitting: 0.7383 GHz
Leading law excess over exact: 2.10 %
Linear splitting 2b, +-1/2 doublet: 254.7 micro-eV
B=0.5 T: leading 0.0487, exact 0.0486 micro-eV
B=1.0 T: leading 0.3897, exact 0.3877 micro-eV
B=2.0 T: leading 3.1176, exact 3.0534 micro-eV
B=4.0 T: leading 24.9405, exact 22.8707 micro-eV
Cubic Zeeman splitting alone: 5.210 micro-eV
With cubic term, B || [100], g2=+0.03: 8.714 micro-eV
With cubic term, B || [100], g2=-0.03: 2.568 micro-eV
With cubic term, B || [110], g2=+0.03: 1.563 micro-eV
With cubic term, B || [110], g2=-0.03: 7.735 micro-eV
Field where isotropic and cubic parts are equal, leading order: 2.59 T
Anisotropy e whose part equals the isotropic part: 4.067 micro-eV
Matching strain difference exx-eyy: 5.81e-06
Tilt whose part equals the isotropic transverse part: 0.468 degrees
Orbital radius, mass ratio (rough): 1.5 nm, 0.25
Diamagnetic energy as size of Q: 1.583 micro-eV
Its part in the splitting: 0.607 micro-eV
Next acceptor level (rough): 20 meV
D / next-level energy: 0.050
Thermal energy at 0.1 K: 8.617 micro-eV
Doublet polarization at 0.1 K, isotropic term only: 0.175
Upper-doublet population at 4 K: 0.052
verified
```
